# Zero-Sum Rotatory Strengths and the Dispersion Relation between Dichroism and Rotation

## I. The sum of the rotatory strengths

Suppose that an excited-state calculation has delivered the circular dichroism of the lowest few bands of a chiral molecule, and that the optical rotation is wanted at a frequency where the sample is transparent. The rotation follows from the dichroism by an integral over frequency, and there are two such integrals to choose from. They agree for a complete spectrum. For a spectrum that stops after a few bands, one of them generally acquires a constant error. The choice hangs on a property of the complete spectrum: the rotatory strengths of all transitions from a given state add up to zero.

### Setting

The nuclei are fixed and the electrons are nonrelativistic. Hartree atomic units are used, with $\hbar=m_e=e=4\pi\varepsilon_0=1$ and $c\approx137$. The Hamiltonian $H$ contains the kinetic energy and a real local potential. Electron $i$ has position $\mathbf r_i$, momentum $\mathbf p_i$ and charge $-1$, so the electric and magnetic dipole operators are

$$
\boldsymbol\mu=-\sum_i\mathbf r_i,\qquad
\mathbf m=-\frac12\sum_i\mathbf r_i\times\mathbf p_i .\tag{1}
$$

They couple to the fields through $-\boldsymbol\mu\cdot\mathbf E-\mathbf m\cdot\mathbf B$. The fixed nuclei would add a constant vector to $\boldsymbol\mu$. A constant has no matrix element between orthogonal states, so it affects no transition.

Let $|0\rangle$ be the given bound eigenstate, which need not be the ground state but is assumed to decay exponentially at large distance, and let $|n\rangle$ run over a complete orthonormal set of eigenstates. Sums over $n$ include an integral over the continuum. With $\omega_n=E_n-E_0$ and $\boldsymbol\mu_{0n}=\langle0|\boldsymbol\mu|n\rangle$, the rotatory strength is

$$
R_n=\operatorname{Im}\left(\boldsymbol\mu_{0n}\cdot\mathbf m_{n0}\right)
=\sum_{a=x,y,z}R_n^{a},\qquad
R_n^{a}=\operatorname{Im}\left(\mu^a_{0n}m^a_{n0}\right).\tag{2}
$$

The electric dipole is odd under spatial inversion and the magnetic dipole is even. The mirror-image molecule therefore has the opposite $R_n$ at the same energy.

### Lemma 1 (closure)

*The sum of the $R_n^a$ converges absolutely, and*

$$
\sum_nR_n^{a}=\operatorname{Im}\langle0|\mu_am_a|0\rangle .\tag{3}
$$

**Proof.** Because $|0\rangle$ decays exponentially, $\mu_a|0\rangle$ and $m_a|0\rangle$ have finite norms. The Cauchy–Schwarz inequality, followed by completeness in each factor, gives

$$
\sum_n|\mu^a_{0n}m^a_{n0}|
\le\Big(\sum_n|\mu^a_{0n}|^2\Big)^{1/2}\Big(\sum_n|m^a_{n0}|^2\Big)^{1/2}
=\|\mu_a0\|\,\|m_a0\| .\tag{4}
$$

The right side is finite, so the order of summation does not matter. Completeness, $\sum_n|n\rangle\langle n|=1$, turns $\sum_n\mu^a_{0n}m^a_{n0}$ into $\langle0|\mu_am_a|0\rangle$, and the imaginary part is (3). $\square$

### Lemma 2 (parallel components commute)

*For each axis $a$, $[\mu_a,m_a]=0$.*

**Proof.** Take $a=x$. For one electron,

$$
[x,\,yp_z-zp_y]=y[x,p_z]-z[x,p_y]=0,\tag{5}
$$

because $x$ commutes with $y$, $z$, $p_y$ and $p_z$. Operators of different electrons commute. All terms of $[\mu_x,m_x]$ therefore vanish, and the other axes follow by relabelling. $\square$

### Theorem 1 (sum rule)

*For each axis $a$, $\sum_nR_n^a=0$, and hence*

$$
\sum_nR_n=0 .\tag{6}
$$

**Proof.** Both $\mu_a$ and $m_a$ are Hermitian. By Lemma 2,

$$
(\mu_am_a)^\dagger=m_a\mu_a=\mu_am_a ,\tag{7}
$$

so the product is Hermitian and its expectation value is real. The right side of (3) is zero. Summing over the axes gives (6). $\square$

The term $n=0$ is formally part of the sum, but it is the imaginary part of a product of two real expectation values. It is zero and may be left out.

### Remarks on the theorem

*The role of the Hamiltonian.* The proof uses $H$ only to supply a complete set. Interactions between the electrons change the eigenstates but not the operators, so they do not affect it. With several electrons, interacting or not, the product $\boldsymbol\mu\cdot\mathbf m$ contains the terms $\mathbf r_i\cdot(\mathbf r_j\times\mathbf p_j)$ with $i\neq j$, which are Hermitian because the two factors commute. For $i=j$ the scalar product vanishes identically. A spin term proportional to $\sum_i\mathbf s_i$ may be added to $\mathbf m$, since spin commutes with position.

*Excited initial states.* If $|0\rangle$ is excited, transitions to lower states belong to the sum. Reversing a transition changes the sign of its strength:

$$
\operatorname{Im}(\boldsymbol\mu_{n0}\cdot\mathbf m_{0n})
=\operatorname{Im}\left[(\boldsymbol\mu_{0n}\cdot\mathbf m_{n0})^*\right]=-R_n .\tag{8}
$$

If $|0\rangle$ has degenerate partners, they also belong to the complete set, with $\omega_n=0$.

*Choice of origin.* Moving the origin by $\mathbf a$ replaces $\mathbf m$ by $\mathbf m+\tfrac12\mathbf a\times\mathbf P$, where $\mathbf P=\sum_i\mathbf p_i$. From $[H,\mathbf r_i]=-i\mathbf p_i$ one finds $\mathbf P_{n0}=-i\omega_n\boldsymbol\mu_{n0}$. The change in $\boldsymbol\mu_{0n}\cdot\mathbf m_{n0}$ is then

$$
\tfrac12\boldsymbol\mu_{0n}\cdot(\mathbf a\times\mathbf P_{n0})
=-\tfrac{i}{2}\omega_n\,\mathbf a\cdot(\boldsymbol\mu_{n0}\times\boldsymbol\mu_{0n}).\tag{9}
$$

The two vectors in the last product are complex conjugates of each other, so their cross product is purely imaginary and (9) is real. Each $R_n$ is therefore independent of the origin when the states are exact eigenstates.

*Finite bases.* In a finite basis let $\mathcal P$ project on the space spanned and let $\mathcal Q=1-\mathcal P$. For any state $|\psi\rangle$ in that space, (7) gives

$$
\operatorname{Im}\langle\psi|\mu_a\mathcal Pm_a|\psi\rangle
=-\operatorname{Im}\langle\psi|\mu_a\mathcal Qm_a|\psi\rangle .\tag{10}
$$

The left side is the computed sum of strengths. It differs from zero only through what the dipole operators push out of the basis. A nonzero sum thus measures basis incompleteness, but a small sum does not prove that the individual strengths are accurate.

### The response to a magnetic kick

The sum rule also has a meaning in time. Apply a short pulse $B_b(t)=\kappa\,\delta(t)$ along axis $b$. The perturbation is $-\kappa m_b\delta(t)$, and integrating the Schrödinger equation across the pulse gives, to first order in $\kappa$,

$$
|\psi(0^+)\rangle=(1+i\kappa m_b)|0\rangle .\tag{11}
$$

With $\mu_a(t)=e^{iHt}\mu_ae^{-iHt}$, the induced dipole at $t>0$ is $i\kappa\langle0|[\mu_a(t),m_b]|0\rangle$. In a fluid the molecules have random orientations. The average of a second-rank tensor over all orientations is one third of its trace times the unit tensor. The averaged dipole per unit kick is therefore parallel to the kick and equals

$$
\chi(t)=\frac i3\sum_a\langle0|[\mu_a(t),m_a]|0\rangle\qquad(t>0).\tag{12}
$$

### Lemma 3 (spectral form and zero start)

*Write $\boldsymbol\mu_{0n}\cdot\mathbf m_{n0}=D_n+iR_n$. Then*

$$
\chi(t)=\frac23\sum_nD_n\sin\omega_nt-\frac23\sum_nR_n\cos\omega_nt,
\qquad \chi(0^+)=0 .\tag{13}
$$

**Proof.** Insert the complete set in (12). The first product of the commutator carries $e^{-i\omega_nt}$ and the factor $D_n+iR_n$. The second carries $e^{i\omega_nt}$ and the complex conjugate factor $D_n-iR_n$. Hence

$$
\chi=\frac i3\sum_n\left[(D_n+iR_n)e^{-i\omega_nt}-(D_n-iR_n)e^{i\omega_nt}\right]
=\frac i3\sum_n\left[-2iD_n\sin\omega_nt+2iR_n\cos\omega_nt\right],
$$

which is the first part of (13). By (4) the sums of $|D_n|$ and $|R_n|$ are finite, so the limit $t\to0^+$ may be taken term by term. It gives $-\tfrac23\sum_nR_n$, which is zero by (6). $\square$

The geometrical reason is short. For the orbital moment, $e^{i\kappa m_a}$ is a rotation of all electrons about axis $a$. Such a rotation leaves every coordinate along $a$ unchanged, so it cannot create a dipole along $a$ at once. For a real wavefunction the rotated state is still real, so no current circulates at $t=0^+$. What the kick changes is the orientation of the density relative to the potential. A dipole appears later, when the potential acts on the turned density. In the well (14) below, a kick along $z$ makes $\langle xy\rangle$ nonzero, and the $xyz$ term then exerts a force along $z$. This first push is not a sign of chirality: it needs only $f_x\neq f_y$, and it persists in the achiral well with $f_y=f_z$. It also drops out of the orientation average. The push along axis $a$ is proportional to $\langle(\mathbf r\times\nabla)_a\,\partial_aV\rangle$, and the sum over the axes, $\epsilon_{abc}\,r_b\,\partial_c\partial_aV$, vanishes for any smooth potential, so that $\sum_nR_n\omega_n^2=0$ as well. In the well (14) the three sums $\sum_nR_n^a\omega_n^2$ are $+2.2$, $-5.9$ and $+3.7$ in units of $10^{-3}$ au and add to zero. The fourth moment $\sum_nR_n\omega_n^4$ also vanishes there, and the averaged response $\chi(t)$ starts as $t^6$.

### An electron in a chiral well

The following model has round parameters and is small enough to diagonalize. One electron moves in

$$
V=\frac12\left(f_x^2x^2+f_y^2y^2+f_z^2z^2\right)+A\,xyz\,e^{-br^2},\tag{14}
$$

with $f_x,f_y,f_z=0.3,\,0.4,\,0.5$ hartree, $A=0.1$ hartree/bohr³ and $b=0.1$ bohr⁻². The reflection $x\to-x$ changes the sign of the $A$ term. If two frequencies were equal, say $f_x=f_y$, exchanging $x$ and $y$ would be a reflection that leaves $V$ unchanged, and the well would be achiral. With three different frequencies it is chiral.

The basis consists of products of oscillator functions with at most ten quanta in total, 286 states. Matrix elements of the $A$ term were obtained by numerical quadrature. The eight strongest transitions from the ground state are listed with the axis of their transition dipoles.

| $\omega_n$ (hartree) | axis | $R_n$ ($10^{-3}$ au) |
|---:|:---:|---:|
| 0.296 | x | −3.08 |
| 0.393 | y | +12.16 |
| 0.486 | z | −14.08 |
| 0.703 | z | +13.89 |
| 0.791 | y | −11.48 |
| 0.875 | x | +2.17 |
| 0.907 | x | +0.60 |
| 1.003 | y | −0.77 |

The largest strength in magnitude, $-0.0141$ au, is $-6.64\times10^{-40}$ in cgs units. For each axis the strong low band is balanced mainly by bands of opposite sign at higher energy. In units of $10^{-3}$ au the three lowest bands add up to

$$
-3.08+12.16-14.08=-5.00 ,
$$

and all eight to $-0.59$. The weaker transitions supply the rest. Over all states the positive strengths sum to $+29.87$ and the negative ones to $-29.87$ in the same units.

The total was $4.9\times10^{-7}$, $-3.2\times10^{-7}$, $-5.5\times10^{-8}$ and $-6.0\times10^{-9}$ au for bases with at most 4, 6, 8 and 10 quanta. Equation (10) explains why it is small. The dipole $\mu_a$ changes the number of quanta by one, and $m_a$ changes it by zero or two. With at most $K$ quanta, $\mathcal Q\mu_a|\psi\rangle$ lies in shell $K+1$ and comes from the part of $|\psi\rangle$ in shell $K$. The part of $\mathcal Qm_a|\psi\rangle$ in shell $K+1$ comes from shell $K-1$. The error for each axis is thus bounded by a product of two small amplitudes. The errors of the three axes differ in sign and partly cancel, which makes the total smaller than the largest of them.

From the first excited state, the downward transition has strength $+0.00308$ au, opposite to the upward value in the table, as (8) requires. The upward strengths sum to $-0.00308$ au. Their balance is delicate, since the magnitudes of all strengths from this state add up to $0.585$ au.

Two electrons in the same well, repelling each other by $u\,e^{-r_{12}^2/d^2}$ with $u=0.2$ hartree and $d=2$ bohr, give a sum of magnitudes of $0.144$ au and a total of $-8\times10^{-7}$ au. Here the basis had at most six quanta in total, 924 states. With seven to nine quanta the sum of magnitudes moves to $0.145$ au.

## II. From dichroism to rotation

The symbols carried over are the electric and magnetic dipoles $\boldsymbol\mu$ and $\mathbf m$, the transition energies $\omega_n$ from the state $|0\rangle$, and the products $\boldsymbol\mu_{0n}\cdot\mathbf m_{n0}=D_n+iR_n$. The sum of $|R_n|$ is finite, and $\sum_nR_n=0$. The orientation-averaged dipole after a unit magnetic kick is $\chi(t)$ of (13). From here on $|0\rangle$ is nondegenerate and there is no static magnetic field. The fluid is isotropic, with number density $N$, and so dilute that each molecule feels the macroscopic field. The wavelength is long compared with a molecule, and the response is linear.

### Lemma 4 (frequency response)

*For $\operatorname{Im}z>0$, the transform $\int_0^\infty\chi(t)e^{izt}dt$ equals $d(z)+ig(z)$, with*

$$
g(z)=\frac23\sum_n\frac{R_nz}{\omega_n^2-z^2},\qquad
d(z)=\frac23\sum_n\frac{D_n\omega_n}{\omega_n^2-z^2}.\tag{15}
$$

*The response of $\mathbf m$ to an electric field is $d-ig$.*

**Proof.** Since $\int_0^\infty e^{i(z\pm\omega_n)t}dt=i/(z\pm\omega_n)$,

$$
\int_0^\infty\cos(\omega_nt)e^{izt}dt=\frac{iz}{z^2-\omega_n^2},\qquad
\int_0^\infty\sin(\omega_nt)e^{izt}dt=\frac{\omega_n}{\omega_n^2-z^2}.
$$

Multiplying the first by $-\tfrac23R_n$ gives $i\cdot\tfrac23R_nz/(\omega_n^2-z^2)$, and the second gives $d$. Exchanging $\boldsymbol\mu$ and $\mathbf m$ replaces $D_n+iR_n$ by $\mathbf m_{0n}\cdot\boldsymbol\mu_{n0}=D_n-iR_n$, which reverses the sign of $g$ alone. $\square$

Fields vary as $e^{-i\omega t}$, and $z=\omega+i\eta$. The limit $\eta\to0^+$ gives sharp lines. A finite $\eta$ multiplies the response in time by $e^{-\eta t}$, a simple model of broadening that keeps both causality and the zero start.

### Lemma 5 (circular waves)

*With polarizability $\alpha$ and the response functions of Lemma 4, left and right circular waves have refractive indices that differ by*

$$
n_L-n_R=\frac{8\pi N}{c}\,g .\tag{16}
$$

**Proof.** The polarization and magnetization are

$$
\mathbf P=N\left[\alpha\mathbf E+(d+ig)\mathbf B\right],\qquad
\mathbf M=N(d-ig)\mathbf E .\tag{17}
$$

The magnetic response to $\mathbf B$ is neglected; it has no handedness. The electric quadrupole couples to the symmetric part of the field gradient. Its cross response with $\boldsymbol\mu$ is a third-rank tensor, whose orientation average is proportional to the antisymmetric tensor $\epsilon_{abc}$. Contraction with a symmetric gradient gives zero.

Let the wave travel along $z$ with fields proportional to $e^{ikz}$ and $\mathbf e_\pm=(\hat{\mathbf x}\pm i\hat{\mathbf y})/\sqrt2$. At fixed $z$ the real field of $\mathbf e_+$ follows $\hat{\mathbf x}\cos\omega t+\hat{\mathbf y}\sin\omega t$. An observer facing the source sees it turn counterclockwise, which is left circular polarization. Direct multiplication gives $\hat{\mathbf z}\times\mathbf e_\pm=\mp i\mathbf e_\pm$. Faraday's law then reads

$$
\mathbf B=\frac k\omega\hat{\mathbf z}\times\mathbf E=\mp i\frac k\omega\mathbf E .\tag{18}
$$

In these units $\varepsilon_0=1/4\pi$ and $\mu_0=4\pi/c^2$. The law $\nabla\times(\mathbf B/\mu_0-\mathbf M)=\partial_t(\varepsilon_0\mathbf E+\mathbf P)$ becomes, after use of $\hat{\mathbf z}\times\mathbf B=-(k/\omega)\mathbf E$ and division by $-i$,

$$
\frac{k^2}{\mu_0\omega}\mathbf E\mp ik\mathbf M=\omega(\varepsilon_0\mathbf E+\mathbf P).\tag{19}
$$

Insert (17) and (18). The magnetization term is $\mp ikNd\,\mathbf E\mp kNg\,\mathbf E$. The part of $\omega\mathbf P$ due to $\mathbf B$ is $\mp ikNd\,\mathbf E\pm kNg\,\mathbf E$. The terms in $d$ cancel, and those in $g$ add:

$$
\frac{k^2}{\mu_0\omega}=\omega\varepsilon_0+\omega N\alpha\pm2kNg .\tag{20}
$$

Multiplying by $\mu_0c^2/\omega=4\pi/\omega$ and setting $k=n\omega/c$ gives

$$
n_\pm^2=1+4\pi N\alpha\pm2\beta n_\pm,\qquad\beta=\frac{4\pi N}{c}g .\tag{21}
$$

The forward solutions are $n_\pm=\pm\beta+\sqrt{1+4\pi N\alpha+\beta^2}$. The square root is common to both, so the difference is $2\beta$. $\square$

### Lemma 6 (rotation and ellipticity)

*Let $\phi$ and $\theta$ be the rotation and the small ellipticity produced per length. Then*

$$
\phi+i\theta=\frac{\omega}{2c}(n_L-n_R)=\frac{4\pi N}{c^2}\,\omega g .\tag{22}
$$

*Positive $\phi$ is clockwise for an observer facing the source. Positive $\theta$ means stronger absorption of left circular light.*

**Proof.** Light polarized along $\hat{\mathbf x}$ is $(\mathbf e_++\mathbf e_-)/\sqrt2$. After a length $l$, with $\bar k=(k_++k_-)/2$ and $\Delta=(k_+-k_-)l/2$,

$$
\mathbf E=\frac{e^{i\bar kl}}{\sqrt2}\left(\mathbf e_+e^{i\Delta}+\mathbf e_-e^{-i\Delta}\right)
=e^{i\bar kl}\left(\hat{\mathbf x}\cos\Delta-\hat{\mathbf y}\sin\Delta\right).\tag{23}
$$

A real $\Delta$ turns the polarization towards $-\hat{\mathbf y}$, which is clockwise for that observer. For complex $\Delta=(\phi+i\theta)l$ the left and right amplitudes scale as $e^{-\theta l}$ and $e^{\theta l}$. Their phase difference still gives the rotation $\phi l$. The axis ratio of the ellipse is

$$
\frac{e^{\theta l}-e^{-\theta l}}{e^{\theta l}+e^{-\theta l}}=\tanh\theta l\approx\theta l .
$$

Since $k_\pm=\omega n_\pm/c$, $\Delta/l$ is the middle expression in (22), and (16) gives the last. $\square$

With $C=8\pi N/3c^2$, sharp lines give, away from resonance,

$$
\phi(\omega)=C\sum_n\frac{R_n\omega^2}{\omega_n^2-\omega^2}.\tag{24}
$$

### Theorem 2 (dispersion relations)

*For $\omega>0$ and $\eta>0$,*

$$
\phi(\omega)=\frac{2\omega^2}{\pi}\,\mathrm P\!\int_0^\infty\frac{\theta(v)}{v(v^2-\omega^2)}\,dv,\tag{25}
$$

$$
\theta(\omega)=-\frac{2\omega}{\pi}\,\mathrm P\!\int_0^\infty\frac{\phi(v)}{v^2-\omega^2}\,dv .\tag{26}
$$

*Sharp lines are included as the limit $\eta\to0^+$.*

**Proof.** Write $G(\omega)=g(\omega+i\eta)$. The decomposition

$$
\frac{z}{\omega_n^2-z^2}=\frac12\left[\frac1{\omega_n-z}-\frac1{\omega_n+z}\right]\tag{27}
$$

shows that each term of $g$ is at most $1/\operatorname{Im}z$ times $\tfrac23|R_n|$. The series therefore converges uniformly for $\operatorname{Im}z\ge\eta$, and $G$ is analytic in the upper half plane. Finitely many terms decay at large $|z|$, and the remainder is as small as desired, so $G\to0$ uniformly there.

Integrate $G(v)/(v-\omega)$ along the real axis, passing above the pole, and close the contour by a large upper semicircle. The large arc contributes nothing in the limit, and the small one contributes $-i\pi G(\omega)$. The contour encloses no singularity, so

$$
\mathrm P\!\int_{-\infty}^{\infty}\frac{G(v)}{v-\omega}\,dv=i\pi G(\omega).\tag{28}
$$

Its imaginary and real parts are

$$
\operatorname{Re}G(\omega)=\frac1\pi\mathrm P\!\int_{-\infty}^{\infty}\frac{\operatorname{Im}G(v)}{v-\omega}dv,\qquad
\operatorname{Im}G(\omega)=-\frac1\pi\mathrm P\!\int_{-\infty}^{\infty}\frac{\operatorname{Re}G(v)}{v-\omega}dv .
$$

Equation (15) gives $G(-v)=-G(v)^*$, so $\operatorname{Re}G$ is odd and $\operatorname{Im}G$ is even. Folding the negative axis onto the positive one replaces $1/(v-\omega)$ by $2\omega/(v^2-\omega^2)$ in the first integral and by $2v/(v^2-\omega^2)$ in the second. Now insert $\operatorname{Re}G=c^2\phi/(4\pi N\omega)$ and $\operatorname{Im}G=c^2\theta/(4\pi N\omega)$ from (22). The constants cancel, and (25) and (26) follow. $\square$

This proof does not use the sum rule. Relation (25) therefore holds for any subset of bands, with the rotation of that subset on the left.

### Theorem 3 (the zero area and the second integral)

*In this dipole model,*

$$
\int_0^\infty\frac{\theta(v)}v\,dv=\frac{4\pi^2N}{3c^2}\sum_nR_n=0,\tag{29}
$$

*and consequently*

$$
\phi(\omega)=\frac2\pi\,\mathrm P\!\int_0^\infty\frac{v\,\theta(v)}{v^2-\omega^2}\,dv .\tag{30}
$$

**Proof.** By (27), the imaginary part of $z/(\omega_n^2-z^2)$ at $z=v+i\eta$ is

$$
\frac12\left[\frac{\eta}{(v-\omega_n)^2+\eta^2}+\frac{\eta}{(v+\omega_n)^2+\eta^2}\right].
$$

On the positive axis the two terms together cover one full Lorentzian of area $\pi$, so the integral is $\pi/2$ for every $n$ and either sign of $\omega_n$. Because $\sum_n|R_n|$ is finite, sum and integral may be exchanged. This gives $\int_0^\infty\operatorname{Im}G\,dv=\tfrac\pi3\sum_nR_n$, and multiplication by $4\pi N/c^2$ gives (29). Finally,

$$
\frac{v}{v^2-\omega^2}-\frac{\omega^2}{v(v^2-\omega^2)}=\frac1v ,\tag{31}
$$

so the right sides of (30) and (25) differ by $(2/\pi)\int_0^\infty\theta/v\,dv=0$. $\square$

For a subset $S$ of bands the same difference is $C\sum_{n\in S}R_n$. Form (30) then adds this constant to the rotation of the subset. Form (25) is the safer choice when the missing bands lie above $\omega$. Since $\sum_{n\in S}R_n=-\sum_{n\notin S}R_n$, a missing sharp line enters the error of (25) with weight $\omega^2/(\omega_n^2-\omega^2)$ and the error of (30) with weight $\omega_n^2/(\omega_n^2-\omega^2)$. The second is the larger when $\omega_n>\omega$; for bands missing below $\omega$ the order is reversed. The comparison holds line by line. Missing bands of opposite sign can cancel in either error, so it orders the bounds on the errors and not always the errors themselves. Form (25) avoids the constant but does not restore the missing bands. For sharp lines and $\omega$ below the lowest missing energy $\Omega$, (24) bounds what they contribute:

$$
|\phi-\phi_S|\le\frac{C\omega^2}{\Omega^2-\omega^2}\sum_{n\notin S}|R_n| .\tag{32}
$$

The zero area belongs to the long-wavelength model. At frequencies where the wavelength is no longer large compared with the molecule, (1) and (17) do not describe the light, and (29) makes no statement about a measured spectrum there.

### The chiral well as a dilute fluid

Take $N=10^{-5}$ bohr⁻³ and $\eta=0.02$ hartree for the one-electron well of Part I. One millimetre is $1.890\times10^7$ bohr, so

$$
C=\frac{8\pi\times10^{-5}}{3(137.04)^2}\ \frac{\text{rad}}{\text{bohr}}
=4.83\ \frac{\text{degree}}{\text{mm}}
$$

per atomic unit of $R$. The table below is for the basis with at most ten quanta; with eighteen quanta the rotation at 0.7 hartree moves from $+0.031$ to $+0.030$ degree/mm, and the other entries keep the digits shown. The rotation comes from propagating the electron after a magnetic kick and transforming the dipole to frequency. The ellipticity comes from the sum (15).

| $\omega$ (hartree) | $\phi$ (degree/mm) | $\theta$ (degree/mm) |
|---:|---:|---:|
| 0.2 | −0.0026 | −0.0014 |
| 0.3 | +0.070 | −0.093 |
| 0.4 | −0.283 | +0.486 |
| 0.5 | +0.323 | −0.554 |
| 0.6 | +0.220 | +0.005 |
| 0.7 | +0.031 | +1.105 |
| 0.8 | +0.265 | −0.839 |

Integrals (25) and (30), evaluated from $\theta$ on a grid symmetric about the pole, return the same $\phi$ to the digits shown. At $\omega=0.5$ hartree the index difference has magnitude $3.25\times10^{-7}$. Equation (22) turns it into $|\phi+i\theta|=0.641$ degree/mm, in accord with $\sqrt{0.323^2+0.554^2}$.

The area $\int\theta/v\,dv$ is $-5\times10^{-8}$ degree/mm, against $0.299$ degree/mm for $\int|\theta|/v\,dv$.

Now keep only the three bands below 0.6 hartree, with total strength $-0.00500$ au, and ask for the rotation at 0.2 hartree. For sharp lines, (24) gives

$$
4.83\,(-0.00259+0.00425-0.00286)=-0.0058\ \text{degree/mm}.
$$

With the damping, the three bands give $-0.0054$ degree/mm, and (25) reproduces this value. Form (30) gives $-0.0296$ degree/mm. The difference, $-0.0242$ degree/mm, is $4.83\times(-0.00500)$.

The complete spectrum gives $-0.0026$ degree/mm. The correct integral over three bands is therefore about twice the full rotation in magnitude, because the low bands largely cancel one another and the weak remainder is sensitive to the higher ones. The other integral is too large in magnitude by a factor of about eleven. Here a reliable rotation needs the higher bands, whichever integral is used.
